# Random tunnelling and its removal at the two-thirds quantum Hall edge, part 2

The edge of the spin-polarised quantum Hall state at filling 2/3 has a right-moving mode $\phi_1$ of filling 1 and a left-moving mode $\phi_2$ of filling 1/3, with commutators set by $K=\mathrm{diag}(1,-3)$. Without impurities its energy is $\frac1{4\pi}\int dx\sum_{ij}V_{ij}\,\partial_x\phi_i\partial_x\phi_j$, where $V_{11}=v_1$, $V_{22}=3v_2$ and $V_{12}=V_{21}=v_{12}$. The electron density $\rho$ contains only a right-moving charge field $\phi_\rho$, and the tunnelling operator $O$ only a left-moving neutral field $\phi_\sigma$:

$$\rho=\frac1{2\pi}\sqrt{\tfrac23}\;\partial_x\phi_\rho,\qquad O=\frac1{2\pi a}\,e^{i\sqrt2\,\phi_\sigma}. \tag{11}$$

Here $\phi_\rho=\sqrt{3/2}\,(\phi_1+\phi_2)$ and $a$ is the short-distance cutoff. The velocities of these fields and their coupling $v$ are

$$v_\rho=\tfrac32v_1+\tfrac12v_2-v_{12},\quad v_\sigma=\tfrac12v_1+\tfrac32v_2-v_{12},\quad v=-\tfrac{\sqrt3}2(v_1+v_2)+\tfrac{2}{\sqrt3}v_{12}. \tag{15}$$

Impurities give a random tunnelling amplitude $\xi(x)$ with

$$\overline{\xi(x)\xi^*(x')}=W\,\delta(x-x'),\qquad \overline{\xi(x)\xi(x')}=0. \tag{9}$$

With $l$ the logarithm of the length scale, weak disorder obeys

$$\frac{dW}{dl}=(3-2\Delta)\,W, \tag{1}$$

where $\Delta=1/\sqrt{1-g^2}$ is the scaling dimension of $O$ and $g=2v/(v_\rho+v_\sigma)$. The 3 counts one integral over position and two over time. Tunnelling is relevant if $\Delta<3/2$, that is, $g^2<\frac59$. Its dimensionless strength at length $L$ is

$$D(L)=D_0\Big(\frac La\Big)^{3-2\Delta},\qquad D_0=\frac{Wa}{v_\sigma^2}. \tag{26}$$

The same exponent governs the mean-square tunnelling matrix element on a ring, divided by the squared level spacing; the computed values include a check of this.

At the decoupled point $v=0$, where $\Delta=1$, the neutral mode has the Hamiltonian

$$H_\sigma=\frac{v_\sigma}{4\pi}\int dx\,(\partial_x\phi_\sigma)^2+\int dx\,\big[\xi O+\xi^*O^\dagger\big],\qquad O=\frac{e^{i\sqrt2\phi_\sigma}}{2\pi a}. \tag{28}$$

The coupling dropped here is $(v/2\pi)\,\partial_x\phi_\rho\,\partial_x\phi_\sigma$. Three neutral currents of dimension 1,

$$J^z=\frac{\partial_x\phi_\sigma}{2\pi\sqrt2},\qquad J^+=J^x+iJ^y=O,\qquad J^-=J^x-iJ^y=O^\dagger, \tag{30}$$

obey

$$[J^a(x),J^b(y)]=i\,\epsilon_{abc}J^c\,\delta(x-y)+\frac i{4\pi}\,\delta_{ab}\,\delta'(x-y). \tag{35}$$

Tunnelling acts on them as a random field $\mathbf h$:

$$\xi J^++\xi^*J^-=\mathbf h\cdot\mathbf J,\qquad \mathbf h=(2\,\mathrm{Re}\,\xi,\,-2\,\mathrm{Im}\,\xi,\,0). \tag{36}$$

The task is to remove this field by a rotation that depends on position. Until the numerical example, $\hbar=1$.

### The rotation

Without tunnelling $\phi_\sigma$ depends on $x+v_\sigma t$ alone, and so do all three currents: $\partial_t\mathbf J=v_\sigma\partial_x\mathbf J$. The field adds $i[\int h_aJ^a,J^b(y)]$. By (35) its first part is $-\epsilon_{abc}h_aJ^c=(\mathbf h\times\mathbf J)_b$, and its second part is $-\frac1{4\pi}\int dx\,h_b(x)\,\delta'(x-y)=\frac1{4\pi}\partial_yh_b$. Thus

$$\partial_t\mathbf J=v_\sigma\,\partial_x\mathbf J+\mathbf h\times\mathbf J+\frac{\partial_x\mathbf h}{4\pi}. \tag{37}$$

The source term is cancelled by a static current $-\mathbf h/(4\pi v_\sigma)$, whose cross product with $\mathbf h$ is zero. What remains is precession, which a rotation matrix $R(x)$ takes up:

$$\mathbf J(x)=-\frac{\mathbf h(x)}{4\pi v_\sigma}+R(x)\,\tilde{\mathbf J}(x),\qquad v_\sigma\,\partial_xR=-\mathbf h\times R,\qquad R(0)=1. \tag{38}$$

The cross product acts on each column of $R$. Since this is an antisymmetric matrix acting on $R$, $R$ stays orthogonal. Inserting (38) in (37), the terms $v_\sigma(\partial_xR)\tilde{\mathbf J}$ and $\mathbf h\times R\tilde{\mathbf J}$ cancel, and

$$\partial_t\tilde{\mathbf J}=v_\sigma\,\partial_x\tilde{\mathbf J}. \tag{39}$$

The new currents move freely, whatever the strength and shape of $\mathbf h$.

It must still be shown that $\tilde{\mathbf J}$ are currents of the same kind. From (38), $\tilde{\mathbf J}=R^T(\mathbf J+\mathbf h/4\pi v_\sigma)$. The first term of (35) is covariant under rotation and gives $i\epsilon_{abc}(R^T\mathbf J)_c\,\delta(x-y)$. In the second term use $f(y)\delta'(x-y)=f(x)\delta'(x-y)+f'(x)\delta(x-y)$:

$$\frac i{4\pi}\big[R^T(x)R(y)\big]_{ab}\,\delta'(x-y)=\frac i{4\pi}\delta_{ab}\,\delta'(x-y)+\frac i{4\pi}\big[R^T\partial_xR\big]_{ab}\,\delta(x-y). \tag{40}$$

By (38), $R^T\partial_xR$ is $-1/v_\sigma$ times the matrix of the cross product with $R^T\mathbf h$. That matrix has elements $-\epsilon_{abc}(R^T\mathbf h)_c$, so $[R^T\partial_xR]_{ab}=\epsilon_{abc}(R^T\mathbf h)_c/v_\sigma$. The two terms with $\delta(x-y)$ add up to

$$i\,\epsilon_{abc}\Big[R^T\Big(\mathbf J+\frac{\mathbf h}{4\pi v_\sigma}\Big)\Big]_c\delta(x-y)=i\,\epsilon_{abc}\tilde J^c\,\delta(x-y). \tag{41}$$

So $\tilde{\mathbf J}$ obeys (35). The shift in (38) is needed both for the motion and for the algebra.

The Hamiltonian and the free Hamiltonian built from $\tilde{\mathbf J}$ generate the same motion, so they differ by a number. To find it, replace $\mathbf h$ by $\lambda\mathbf h$. On an open line the ground state has $\langle\tilde{\mathbf J}\rangle=0$, so the derivative of its energy is $\int\mathbf h\cdot\langle\mathbf J\rangle\,dx=-\lambda\int\mathbf h^2dx/(4\pi v_\sigma)$. Integrating $\lambda$ from 0 to 1,

$$H_\sigma=H_{\rm free}[\tilde{\mathbf J}]-\frac1{8\pi v_\sigma}\int dx\,\mathbf h^2. \tag{42}$$

For white noise this constant depends on the cutoff, but it affects no correlation function.

### What remains on a ring

On a ring of length $L$ the current $\mathbf J$ is periodic, but $R(L)$ is in general not 1. Then $\tilde{\mathbf J}(x+L)=R(L)^{-1}\tilde{\mathbf J}(x)$, a twist by some angle $\Theta$ about a fixed axis. A uniform field of size $h_0=v_\sigma\Theta/L$ gives the same twist. With this field along $z$, and in the sector of the vacuum where the total $J^z$ is an integer $n$, the energies are $\frac{2\pi v_\sigma}L(n^2+N)+h_0n$, where $N=0,1,2,\dots$ counts the boson excitations. Completing the square produces the constant $-h_0^2L/(8\pi v_\sigma)$.

If $\mathbf h$ is deformed at fixed $\Theta$, the energy changes by $\int\delta\mathbf h\cdot\langle\mathbf J\rangle$. The part from $\langle\tilde{\mathbf J}\rangle$, which points along the twist axis, is proportional to $\delta\Theta$ and vanishes. The static current changes the constant to its general form:

$$E=\frac{2\pi v_\sigma}L\Big[\Big(n+\frac\Theta{4\pi}\Big)^2+N\Big]-\frac1{8\pi v_\sigma}\int dx\,\mathbf h^2. \tag{43}$$

Here $\Theta$ is defined up to sign and modulo $4\pi$, by following the rotation for spin 1/2.

Equation (43) was tested by diagonalising (28) in a space of 810 boson states. The field had five Fourier components with amplitudes of $\xi$ between $0.08$ and $0.20$ in units of $2\pi v_\sigma/L$. Its twist is $\Theta/4\pi=0.1887$ and its constant is $-0.1158$. The lowest level should then lie at $0.1887^2-0.1158=-0.0802$, which is what the diagonalisation gives. The eight lowest levels agree to $3\times10^{-9}$ in the same unit. The ground-state current follows the shift and rotation of (38) to $4\times10^{-9}$ in units of $2\pi/L$.

### Loss of memory along the edge

By (9) and (36), $h_x$ and $h_y$ are independent white noises of variance $2W$. Over a step $dx$ the rotation in (38) has random angles of variance $2W\,dx/v_\sigma^2$ about the $x$ and $y$ axes. The first-order term averages to zero. The second-order term is half the variance times the squared generators, which are $-\mathrm{diag}(0,1,1)$ and $-\mathrm{diag}(1,0,1)$. Hence

$$\overline{R(x)}=\exp\Big[-\frac x\ell\,\mathrm{diag}(1,1,2)\Big],\qquad \ell=\frac{v_\sigma^2}W. \tag{44}$$

The length $\ell$ is the distance over which the phase of the neutral mode is scrambled. In 6000 random rotations the mean diagonal at $x=\ell/2$ was $0.612,\,0.599,\,0.359$. Equation (44) gives $0.607,\,0.607,\,0.368$, and the sampling error is about $0.01$.

### Stability of the decoupled point

By (30) the dropped coupling is $\sqrt2\,v\,\partial_x\phi_\rho\,J^z$. Since $h_z=0$, (38) turns it into

$$\sqrt2\,v\;\partial_x\phi_\rho\sum_bR_{zb}(x)\,\tilde J^b. \tag{45}$$

A uniform coupling has become a random one. Its operator has dimension $1+1=2$, so the argument that led to (1) gives the exponent $3-2\cdot2=-1$ for its variance. The coupling is irrelevant.

The averaging can be followed explicitly. By (44), $\sum_b\overline{R_{zb}(x)R_{zb}(y)}=e^{-2|x-y|/\ell}$. The mean square of the coefficients averaged over a length $L$ is

$$\frac1{L^2}\int_0^L\!\!\int_0^L\!dx\,dy\;e^{-2|x-y|/\ell}=\frac\ell L-\frac{\ell^2}{2L^2}\big(1-e^{-2L/\ell}\big), \tag{46}$$

so the coupling falls as $\sqrt{\ell/L}$ for $L\gg\ell$. For the mean square, random rotations gave $0.377$ at $L=2\ell$ and $0.116$ at $L=8\ell$, against $0.377$ and $0.117$ from (46).

With $v=0$ the charge moves in one direction only. At chemical potential $\mu$ the minimum of $\frac{v_\rho}{4\pi}(\partial_x\phi_\rho)^2-\mu\rho$ lies at $\partial_x\phi_\rho=\sqrt{2/3}\,\mu/v_\rho$. By (11) the current is then $v_\rho\rho=\frac23\,\mu/2\pi$, which is a conductance of $\frac23e^2/h$ if the contact fills the charge mode in equilibrium.

### A gated edge in GaAs

Take a field of 10 T, a temperature of 20 mK, permittivity 12.5, a metal gate at $d=100$ nm and an edge width $a=10$ nm that also serves as cutoff. Coulomb repulsion acts on the total charge. For a line of charge and its image the interaction at long wavelengths is $U_0=\frac{e^2}{4\pi\epsilon_0\epsilon}\,2\ln(2d/a)$. The energy $\frac12U_0\rho^2$ adds $w=U_0/2\pi\hbar$ to each entry of $V$:

$$v_1=u_1+w,\qquad v_2=u_2+\tfrac13w,\qquad v_{12}=w. \tag{47}$$

Equation (15) then gives $v_\rho=\frac23w+\frac12(3u_1+u_2)$, $v_\sigma=\frac12(u_1+3u_2)$ and $v=-\frac{\sqrt3}2(u_1+u_2)$. The repulsion speeds up the charge mode alone, because (47) puts both modes at the same position. With $g^2<\frac59$, tunnelling is relevant if

$$\frac w{u_1+u_2}>\frac92\sqrt{\tfrac35}-3=0.486. \tag{48}$$

Here $w=167$ km/s. With $u_1=u_2=20$ km/s the ratio is $4.17$, well inside the relevant range. The velocities are $v_\rho=151$, $v_\sigma=40.0$ and $v=-34.6$ km/s, so $g=-69.3/191.3=-0.362$ and $\Delta=1.07$.

For the disorder choose $W=1.0$ meV² nm. With $\hbar v_\sigma=26.3$ meV nm,

$$\ell=\frac{(26.33)^2}{1.0}\ \text{nm}=693\ \text{nm},\qquad D_0=\frac a\ell=0.0144.$$

The disorder is weak at the cutoff. By (26) it reaches $D=1$ at about $10\times(69.3)^{1/0.854}$ nm, or $1.4$ µm, if $\Delta$ is held fixed. This is only an order of magnitude, for two reasons. At 10 nm the energy $\hbar v_\sigma/a$ is 31 K, well above a bulk gap of roughly 5 K, and the edge theory holds only beyond about 60 nm for the neutral mode and 230 nm for the charge mode. Starting there with the same $W$ gives $1.1$ or $0.8$ µm. Also, at lengths below the gate distance the repulsion is weaker than $w$, and the result depends on how a length $L$ is matched to a wavevector $q$. With $q=1/L$, $\Delta$ is about $1.45$ at 10 nm, and letting the repulsion vary with length from 10 nm onwards gives $3.2$ µm. With $q=2\pi/L$, $\Delta$ is $2.0$ at 10 nm and the same procedure gives about 74 µm. Starting at 60 nm instead, the two choices give $1.2$ and $2.4$ µm. The thermal length $\hbar v_\sigma/k_BT$ is $15$ µm and shrinks to $\ell$ at $0.44$ K. Over the thermal length the residual coupling is reduced by $\sqrt{\ell/L_T}=0.21$, from $34.6$ to $7.4$ km/s. This uses the value of $\ell$ for $\Delta=1$; with the crossover estimates of $1.4$ and $3.2$ µm in its place the results are about $11$ and $16$ km/s. The full expression (46) gives $7.3$, $10$ and $15$ km/s for the three cases. The residual coupling is reduced but not negligible. If the contact fills the charge mode in equilibrium, it conducts $\frac23e^2/h=25.8$ µS. This need not be the two-terminal conductance of a device. For coherent transport into leads with uncoupled modes, that conductance depends on the rotation: it is $\frac43e^2/h$ without tunnelling and $\frac13e^2/h$ if the rotation reverses $J^z$ on both edges.

These parameters are rough values for a GaAs device, and $W$ is chosen, not measured; $\ell$ varies as $1/W$. The Coulomb energy is $0.82$ of the cyclotron energy, so mixing of Landau levels is not small and the velocities are uncertain. Doubling $u_1$ and $u_2$ at fixed $w$ and $W$ gives $g=-0.51$, $\Delta=1.16$ and $\ell=2.8$ µm. Tunnelling stays relevant at long distances, but by (26) $D=1$ is then reached only at about 8 to 13 µm if the flow starts where the edge theory begins to hold, and at about 42 µm if it starts at 10 nm. The thermal length is then 31 µm, so at 20 mK such an edge may not reach the disordered regime. The scale $\hbar v_\sigma/\ell$ is $0.09$ of a bulk gap of roughly 5 K. Full spin polarisation is assumed. The Zeeman energy corresponds to 3 K, or $0.018$ of the Coulomb energy, which is close to the transition to the unpolarised state. The assumption is therefore not assured at this field. A higher field makes it safer, since the ratio grows as the square root of the field. If the modes lie one magnetic length (8.1 nm) apart, the tunnelling phase turns about 14 times per $\ell$, and $W$ must be read as the noise power at that wavevector. Such a separation also lowers $v_{12}$ from 167 to about 153 km/s. Then $v_\sigma=54$ km/s, $v=-51$ km/s, $\Delta=1.13$ and $\ell=1.3$ µm, and the crossover from 10 nm at fixed $\Delta$ moves from $1.4$ to about 7 µm. A smooth confining potential can add further pairs of modes. Then $K$ itself changes, and the numbers above no longer apply. The remaining values are in the numerical output.

## Computed values

```
TESTS
largest error of Delta formula: 4.4e-15
Delta, uncoupled modes: 2.0000
threshold w/(u1+u2) for Delta=3/2: 0.4857
ring: Delta 1.2247, growth exponent 0.559, 3-2Delta 0.551
ring: Delta 1.7685, growth exponent -0.524, 3-2Delta -0.537
Fock space: 810 states, highest level 12
current algebra error: 3.5e-14
twist Theta/(4 pi): 0.18869; energy constant: -0.11580 (2 pi v/L)
lowest levels, diagonalized (2 pi v/L): [-0.0802   0.54242  0.9198   1.29719  1.54242]
lowest levels, rotated away (2 pi v/L): [-0.0802   0.54242  0.9198   1.29719  1.54242]
largest error of 8 levels: 2.7e-09 (2 pi v/L)
largest error of rotated current: 3.5e-09 (2 pi/L)
mean R diagonal at x=l/2: [0.612 0.599 0.359]
its law: [0.607 0.607 0.368]
mean square averaged coupling, L=2 l: 0.3766, law 0.3773
mean square averaged coupling, L=8 l: 0.1157, law 0.1172
EXAMPLE: gated GaAs edge, rough parameters
field 10 T, temperature 20 mK, permittivity 12.5
gate distance 100 nm, edge width (cutoff) 10 nm
u1 = u2 = 20 km/s, W = 1.0 meV^2 nm
Coulomb velocity w: 166.9 km/s; w/(u1+u2): 4.172
v1, v2, v12: 186.9, 75.6, 166.9 km/s
v_rho, v_sigma, v: 151.3, 40.0, -34.6 km/s
Delta: 1.0729; growth exponent 3-2Delta: 0.8543
hbar v_sigma: 26.33 meV nm
rotation length l: 693 nm; bare strength a/l: 0.0144
crossover length at fixed Delta (estimate): 1428 nm
thermal length hbar v_sigma/kT: 15.28 um
temperature where thermal length = l: 0.441 K
charge-mode conductance: 0.6667 e^2/h = 25.83 uS
NEGLECTED EFFECTS
rms residual coupling factor sqrt(l/L_T): 0.213
residual |v| over L_T: 7.38 km/s
Coulomb dispersion at thermal wavevector: -0.001 %
magnetic length: 8.11 nm
Coulomb, cyclotron energy: 14.20, 17.28 meV
Landau-level mixing ratio: 0.82
Zeeman energy: 0.255 meV = 2.96 K
rough bulk gap: 5 K; (hbar v_sigma/l)/gap: 0.088
phase turns per l, modes one magnetic length apart: 13.6
```
